**The universal anisotropy index: scaling, limits and crossovers**

**Definition and sign**

Write a strain as the six-vector (e₁₁, e₂₂, e₃₃, √2 e₂₃, √2 e₁₃, √2 e₁₂). The stiffness is then a symmetric 6×6 matrix C, taken to be positive definite, with compliance S = C⁻¹, and the full contraction of two fourth-rank tensors is the trace of the matrix product. The constants C₁₁, C₁₂, … below keep their usual Voigt meaning, so C₄₄ enters the matrix as 2C₄₄.

Let j = (1,1,1,0,0,0)/√3, let J = jjᵀ project on pure dilatation, and let D = 1 − J project on the five-dimensional space of deviatoric strains. An isotropic stiffness has the form αJ + βD, where α is three times the bulk modulus and β twice the shear modulus. Averaging over all orientations leaves tr(JC) and tr(DC) unchanged, because J and D are isotropic. The averaged stiffness (Voigt) and the averaged compliance (Reuss) are therefore

⟨C⟩ = 3K_V J + 2G_V D, with 3K_V = tr(JC) and 10G_V = tr(DC),
⟨S⟩ = J/(3K_R) + D/(2G_R), with 1/(3K_R) = tr(JS) and 5/(2G_R) = tr(DS).

Since tr J = 1 and tr D = 5, their contraction is K_V/K_R + 5G_V/G_R. It equals 6 for an isotropic crystal, which suggests the index

A_U = 5G_V/G_R + K_V/K_R − 6.

The Cauchy–Schwarz inequality fixes its sign. Applied to the vectors C^½ j and C^−½ j it gives K_V/K_R ≥ 1. Applied to the matrices C^½ D and C^−½ D, with the trace as inner product, it gives tr(DC) tr(DS) ≥ 25, hence G_V/G_R ≥ 1. Thus A_U ≥ 0. If A_U = 0, the second inequality is an equality, so CD = λD for some number λ. The symmetric matrix C then maps j to a multiple of itself, and C is isotropic. The index vanishes for elastic isotropy and for nothing else.

**Dimensional analysis**

Multiplying C by a positive number divides S by the same number and leaves A_U unchanged. The index depends on ratios of elastic constants.

A cubic crystal has three constants and hence two independent ratios. Its stiffness has j as an eigenvector, so K_V = K_R. The deviatoric eigenvalues are 2μ′ = C₁₁ − C₁₂ (twice) and 2μ = 2C₄₄ (three times). One ratio remains, A = μ/μ′ = 2C₄₄/(C₁₁ − C₁₂).

A hexagonal crystal, with its sixfold axis along the third coordinate axis, has five constants and four ratios. With t = (1,1,−2,0,0,0)/√6, the matrix C couples j and t, and is diagonal on the other four shears. Its elements are

3K_V = j·Cj = [2(C₁₁ + C₁₂) + 4C₁₃ + C₃₃]/3,
2g₀ = t·Ct = [C₁₁ + C₁₂ − 4C₁₃ + 2C₃₃]/3,
b = j·Ct = (√2/3)(C₁₁ + C₁₂ − C₁₃ − C₃₃),

together with 2C₄₄ (twice) and 2C₆₆ = C₁₁ − C₁₂ (twice). Define

x = C₄₄/g₀, y = C₆₆/g₀, κ² = b²/(6K_V g₀), q = κ²/(1 − κ²).

Positive definiteness requires K_V, g₀, C₄₄ and C₆₆ to be positive and κ² < 1. Inverting the 2×2 block gives K_V/K_R = 1/(1 − κ²) = 1 + q, and

5G_V = g₀ + 2C₄₄ + 2C₆₆,
5/G_R = (1 + q)/g₀ + 2/C₄₄ + 2/C₆₆.

Three ratios therefore suffice: K_V enters through κ² alone.

**Closed forms**

Let h(r) = r + 1/r − 2 = (√r − 1/√r)² = 4 sinh²(½ ln r). If j is an eigenvector and the deviatoric moduli are g₁, …, g₅, then 5G_V/G_R = (1/5)(Σgᵢ)(Σ1/gⱼ). The five diagonal products give 5, and the ten pairs give r + 1/r each, so that

A_U = (1/5) Σ_{i<j} h(gᵢ/gⱼ).

In a cubic crystal six pairs have unequal labels μ and μ′:

A_U = (6/5)(√A − 1/√A)².

In a hexagonal crystal the coupling q adds to the pair sum:

A_U = (2/5)[h(x) + h(y) + 2h(x/y)] + (2/5) q (3 + x + y).

The first term is the spread of the shear moduli. The second is the coupling of dilatation to axial shear.

**Cubic crystals: small and large A**

With L = ln A, the index is (12/5)(cosh L − 1). It is even in L, so A and 1/A give the same value, and A ≥ 1 may be assumed. The two regimes are

small L: A_U = (6/5)(L² + L⁴/12 + …),
large A: A_U = (6/5)(A − 2 + 1/A).

The leading terms L² and A = e^L never meet, since e^(L/2) ≥ eL/2 > L for L > 0. The two-term forms do meet, where e^L − 2 = L² + L⁴/12. The difference of the two sides is −1 at L = 0 and has the slope e^L − 2(L + L³/6) ≥ e^L − 2 sinh L = e^(−L) > 0, so there is a single crossing. It lies at L = 1.92, or A = 6.80.

Both two-term forms lie below A_U. The relative shortfall of the first grows with L, because the omitted terms are of higher order with positive coefficients; that of the second, e^(−L)/h(A), falls. The better of the two is therefore low by at most 3.0%, the value at the crossing. The table uses assumed ratios A of model cubic crystals.

| A | A_U | (6/5)(L² + L⁴/12) | (6/5)(A − 2) |
|---|---|---|---|
| 1.2 | 0.0400 | 0.0400 | −0.960 |
| 3 | 1.60 | 1.59 | 1.20 |
| 8 | 7.35 | 7.06 | 7.20 |
| 30 | 33.6 | 27.3 | 33.6 |

**Hexagonal crystals near isotropy**

Put λ₁ = ln x and λ₂ = ln y, and let λ₁, λ₂ and κ be small of the same order. Then h(x) = λ₁² up to fourth order, q = κ² up to fourth order, and 3 + x + y = 5 + λ₁ + λ₂ up to second order. Hence

A_U = (2/5)[λ₁² + λ₂² + 2(λ₁ − λ₂)²] + 2κ² + (2/5)κ²(λ₁ + λ₂) + fourth order.

The index is quadratic in the deviations from isotropy. The leading correction is cubic and comes from the coupling alone; its sign is that of λ₁ + λ₂.

**One shear modulus soft or stiff**

Vary C₄₄ and hold the other parameters fixed. Collecting powers of x gives

A_U = (2/5)[P/x + T + Qx],
P = 1 + 2y, Q = 1 + 2/y + q, T = h(y) − 6 + q(3 + y).

For soft C₄₄ the index grows as 2P/(5x), for stiff C₄₄ as 2Qx/5. In both limits the leading correction is the constant 2T/5. The growing terms balance at x* = √(P/Q), which is also the minimum, because

P/x + Qx = √(PQ) [h(x/x*) + 2].

The cubic function h thus reappears, centred at x*. Near the minimum the index rises by (2/5)√(PQ) ln²(x/x*). Since the closed form is symmetric in x and y, the same statements hold for C₆₆ with x and y exchanged, and the crossover is y* = √[(1 + 2x)/(1 + 2/x + q)]. Here C₆₆ is varied at fixed C₁₁ + C₁₂.

**Coupling and the stability edge**

At fixed x and y the index is linear in q. The coupling equals the spread at

q* = [h(x) + h(y) + 2h(x/y)]/(3 + x + y).

Below q* the spread is the larger part, above it the coupling. As κ² → 1 the index diverges as (2/5)(3 + x + y)/(1 − κ²), and the 2×2 block loses its positive definiteness.

In terms of the bulk modulus at fixed g₀ and b, κ² = K_c/K_V with K_c = b²/(6g₀). For K_V ≫ K_c the coupling part falls as (2/5)(3 + x + y)K_c/K_V, with relative correction K_c/K_V. For K_V → K_c it diverges. The crossover q = q* lies at K_V* = K_c(1 + 1/q*).

**Zinc and magnesium**

The room-temperature constants compiled by D. N. Blaschke, in GPa, are

| | C₁₁ | C₁₂ | C₁₃ | C₃₃ | C₄₄ |
|---|---|---|---|---|---|
| Zn | 163.68 | 36.4 | 53 | 63.47 | 38.79 |
| Mg | 59.5 | 26.12 | 21.805 | 61.55 | 16.35 |

The formulas above then give

| Quantity | Zn | Mg |
|---|---|---|
| K_V (GPa) | 75.1 | 35.6 |
| g₀ (GPa) | 19.2 | 20.2 |
| x | 2.02 | 0.807 |
| x* | 2.05 | 0.879 |
| y | 3.32 | 0.824 |
| y* | 1.51 | 0.867 |
| κ² | 0.180 | 2.64 × 10⁻⁴ |
| q | 0.219 | 2.64 × 10⁻⁴ |
| q* | 0.316 | 0.0182 |
| K_V* (GPa) | 56.2 | 0.525 |
| G_V/G_R | 1.314 | 1.007 |
| spread part of A_U | 1.06 | 0.0337 |
| coupling part of A_U | 0.732 | 4.89 × 10⁻⁴ |
| A_U | 1.79 | 0.0342 |

The index of zinc is 52 times that of magnesium. A cubic crystal with the same index has A = exp[2 arsinh √(5A_U/24)] or its inverse, which gives A = 3.17 for zinc and 1.18 for magnesium. Both lie on the small-L side of the cubic crossover.

Magnesium is in the near-isotropic regime. The quadratic terms give 0.03413 and the cubic correction adds −4.3 × 10⁻⁵, against the full value 0.03420. For zinc the quadratic terms give 1.33 and the cubic correction adds 0.137. Their sum is still 18% below the full value, so zinc requires the closed form.

In both metals q < q*, so the spread is the larger part. The coupling supplies 41% of the index in zinc and 1.4% in magnesium.

Zinc has its C₄₄ close to the crossover: x lies 1.2% below x*. Since the minimum lies at x*, no change of C₄₄ alone can bring A_U below 1.788. Its C₆₆ lies on the stiff side, y > y*. Reducing C₆₆ alone from 63.6 GPa to 29.0 GPa would lower the index to 0.918.

The soft limit can be followed in a model crystal that keeps the other parameters of zinc but has C₄₄ reduced to an assumed fraction 0.05 of its value. The leading term 2P/(5x) is 30.2, the constant 2T/5 brings this to 29.0, and the full index is 29.1.